# Barrier flakes at random tilt: averaging Bharadwaj's factor in Nielsen's model: a program that tests the result

```python
"""
Result under test: for thin impermeable flakes with isotropic normals,
Bharadwaj's factor (2/3)(S + 1/2) equals 1/3, so Nielsen's tortuosity
increment a*f/2 becomes a*f/6.
  a      flake diameter / thickness        f   flake volume fraction
  theta  angle between flake normal and film normal
  S      orientation parameter, mean of (3 cos^2(theta) - 1)/2
  x      aligned increment a*f/2
Permeability relative to the unfilled binder is (1 - f)/tortuosity.
The cos^2(theta) law is tested by solving the diffusion equation on a
periodic lattice in which every bond crossed by a flake is cut.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.sparse.linalg import splu

rng = np.random.default_rng(12345)
half_pi = np.pi / 2

# ---------- orientation average ----------
def solid_angle_mean(function):
    top = quad(lambda t: function(t) * np.sin(t), 0, half_pi)[0]
    return top / quad(np.sin, 0, half_pi)[0]

S_random = solid_angle_mean(lambda t: (3 * np.cos(t)**2 - 1) / 2)

def bharadwaj_factor(S):
    return (2 / 3) * (S + 0.5)

factor_random = bharadwaj_factor(S_random)
normals = rng.normal(size=(400000, 3))
normals /= np.linalg.norm(normals, axis=1)[:, None]
sampled_cos2 = np.mean(normals[:, 2]**2)
# statistical error of the sampled mean is about 0.0005
assert abs(sampled_cos2 - factor_random) < 0.0025
assert abs(factor_random - 1 / 3) < 1e-10
for tilt in (0.0, 0.4, 1.1, half_pi):
    S_tilt = (3 * np.cos(tilt)**2 - 1) / 2
    assert abs(bharadwaj_factor(S_tilt) - np.cos(tilt)**2) < 1e-12
wrong_weight = quad(lambda t: np.cos(t)**2, 0, half_pi)[0] / half_pi

# ---------- lattice diffusion around impermeable ribbons ----------
N = 160
identity = sparse.identity(N, format="csr")
shift = sparse.csr_matrix(np.roll(np.eye(N), 1, axis=1))
grad_x = sparse.kron(shift - identity, identity, format="csr")
grad_y = sparse.kron(identity, shift - identity, format="csr")

def resistance_increment(centres, tilts, length):
    """Film-normal (y) component of inverse diffusivity tensor, minus 1."""
    kx = np.ones((N, N))
    ky = np.ones((N, N))
    closed = 1e-9      # tiny leak keeps the matrix regular
    for (cx, cy), t in zip(centres, tilts):
        co, si = np.cos(t), np.sin(t)
        hx, hy = abs(co) * length / 2, abs(si) * length / 2
        for i in range(int(np.ceil(cx - hx)), int(np.floor(cx + hx)) + 1):
            y = cy + (i - cx) * si / co
            ky[i % N, int(np.floor(y)) % N] = closed
        for j in range(int(np.ceil(cy - hy)), int(np.floor(cy + hy)) + 1):
            xx = cx + (j - cy) * co / si
            kx[int(np.floor(xx)) % N, j % N] = closed
    kx, ky = kx.ravel(), ky.ravel()
    matrix = (grad_x.T @ sparse.diags(kx) @ grad_x
              + grad_y.T @ sparse.diags(ky) @ grad_y).tocsc()
    solver = splu(matrix[1:, 1:].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    D = np.zeros((2, 2))
    for col, (gx, gy) in enumerate(((1.0, 0.0), (0.0, 1.0))):
        rhs = -(grad_x.T @ (kx * gx) + grad_y.T @ (ky * gy))
        u = np.zeros(N * N)
        u[1:] = solver.solve(rhs[1:])
        D[0, col] = np.mean(kx * (gx + grad_x @ u))
        D[1, col] = np.mean(ky * (gy + grad_y @ u))
    return np.linalg.inv(D)[1, 1] - 1

single_length = 50.0
single_centre = [(80.27, 80.41)]
test_degrees = (0, 30, 60, 90)
single = [resistance_increment(single_centre, [np.radians(d)], single_length)
          for d in test_degrees]
single_ratio = np.array(single) / single[0]
# staircase tips blur the ribbon length by about one cell in fifty
for d, ratio in zip(test_degrees, single_ratio):
    assert abs(ratio - np.cos(np.radians(d))**2) < 0.05
ribbon_dilute = np.pi * single_length**2 / (4 * N**2)
# periodic images and tip blur each change the strength by some percent
assert abs(single[0] / ribbon_dilute - 1) < 0.12

# ---------- example: rough typical aluminium-flake coating ----------
diameter_um, thickness_um = 10.0, 0.1
f, coating_um = 0.02, 50.0
binder_perm = 5.0        # cm3(STP) mm/(m2 day atm)
oxygen_atm = 0.21
a = diameter_um / thickness_um
x = a * f / 2
tau_aligned = 1 + x * bharadwaj_factor(1.0)
tau_random = 1 + x * factor_random
rel_aligned = (1 - f) / tau_aligned
rel_random = (1 - f) / tau_random
rate_neat = binder_perm * oxygen_atm / (coating_um / 1000)
rate_aligned, rate_random = rate_neat * rel_aligned, rate_neat * rel_random
molar_cm3 = constants.R * constants.zero_Celsius / constants.atm * 1e6
to_molar_flux = 1 / (molar_cm3 * constants.day)
# sampled flakes, each adding its own resistance, against a*f/6
sampled_increment = np.mean(x * normals[:, 2]**2)
assert abs(sampled_increment - a * f / 6) < 0.0025 * x
for strength in (0.1, 1.0, 10.0, 1000.0):
    assert (1 + strength) / (1 + strength * sampled_cos2) < 3.02

# ---------- neglected: true strength of a dilute circular disc ----------
def disc_field(px, py, pz):
    """Concentration around an impermeable unit disc, far gradient 1 in z."""
    q = px * px + py * py + pz * pz - 1
    eta = np.sqrt((np.sqrt(q * q + 4 * pz * pz) - q) / 2)
    xi = abs(pz) / eta
    arccot = half_pi - np.arctan(xi)
    return np.sign(pz) * eta * (xi + (2 / np.pi) * (1 - xi * arccot))

h = 1e-3
for p in ((0.4, 0.2, 0.5), (1.2, 0.3, 0.7), (0.1, 0.9, -0.8)):
    p = np.array(p)
    lap = sum(disc_field(*(p + h * e)) + disc_field(*(p - h * e))
              - 2 * disc_field(*p) for e in np.eye(3)) / h**2
    assert abs(lap) < 1e-4
for r in (0.1, 0.5, 0.8):
    slope = (disc_field(r, 0, 2e-4) - disc_field(r, 0, 1e-4)) / 1e-4
    assert abs(slope) < 0.01
assert abs(disc_field(3.0, 0, 50.0) / 50.0 - 1) < 1e-3
tiny = 1e-7
jump_integral = quad(lambda r: 2 * np.pi * r * (disc_field(r, 0, tiny)
                     - disc_field(r, 0, -tiny)), 0, 1)[0]
assert abs(jump_integral - 8 / 3) < 1e-4
radius_um = diameter_um / 2
number_density = f / (np.pi * radius_um**2 * thickness_um)
disc_aligned = number_density * jump_integral * radius_um**3
assert abs(disc_aligned - 4 * a * f / (3 * np.pi)) < 1e-4

# ---------- neglected: locally aligned domains ----------
some = normals[:50000]
tensors = np.eye(3) + x * some[:, :, None] * some[:, None, :]
tau_gradient = 1 / np.mean(np.linalg.inv(tensors)[:, 2, 2])
assert abs(tau_gradient - 3 * (1 + x) / (3 + 2 * x)) < 0.005
tau_gradient_formula = 3 * (1 + x) / (3 + 2 * x)

# ---------- neglected: coating faces hinder tilting ----------
size_ratio = diameter_um / coating_um
def room(t):
    return 1 - size_ratio * np.sin(t)
cos2_faces = (solid_angle_mean(lambda t: np.cos(t)**2 * room(t))
              / solid_angle_mean(room))
height = rng.uniform(0, coating_um, len(normals))
reach = radius_um * np.sqrt(1 - np.minimum(normals[:, 2]**2, 1))
fits = np.minimum(height, coating_um - height) > reach
assert abs(np.mean(normals[fits, 2]**2) - cos2_faces) < 0.003

# ---------- neglected: crowding, planar ribbons at the same a*f ----------
# This coarse lattice markedly overstates the increment of turned ribbons,
# so a ratio above the dilute planar 1/2 is no sign of a crowding effect.
crowd_length = 32.0
count = int(round(a * f * N**2 / crowd_length**2))

def crosses(c1, t1, c2, t2):
    d = (c2 - c1 + N / 2) % N - N / 2
    det = np.sin(t2 - t1)
    if abs(det) < 1e-12:
        return False
    s1 = (d[0] * np.sin(t2) - d[1] * np.cos(t2)) / det
    s2 = (d[0] * np.sin(t1) - d[1] * np.cos(t1)) / det
    return max(abs(s1), abs(s2)) < crowd_length / 2

def place(tilts):
    centres = []
    for t in tilts:
        for attempt in range(20000):
            trial = rng.uniform(0, N, 2)
            if not any(crosses(trial, t, c, s)
                       for c, s in zip(centres, tilts)):
                centres.append(trial)
                break
        else:
            raise RuntimeError("no room for another ribbon")
    return centres

planar_tilts = np.pi * (np.arange(count) + 0.5) / count
crowd_aligned, crowd_random = [], []
for sample in range(3):
    flat = np.zeros(count)
    turned = rng.permutation(planar_tilts)
    crowd_aligned.append(
        resistance_increment(place(flat), flat, crowd_length))
    crowd_random.append(
        resistance_increment(place(turned), turned, crowd_length))
mean_aligned, mean_random = np.mean(crowd_aligned), np.mean(crowd_random)
assert 0 < mean_random < mean_aligned

# ---------- output ----------
print(f"orientation parameter S, isotropic: {abs(S_random):.4f}")
print(f"orientation factor, isotropic: {factor_random:.4f}")
print(f"mean cos^2 from random unit vectors: {sampled_cos2:.4f}")
print(f"mean cos^2 with wrong uniform-angle weight: {wrong_weight:.4f}")
for d, ratio in zip(test_degrees, single_ratio):
    print(f"lattice increment / aligned, tilt {d} deg: {ratio:.3f}"
          f" (cos^2 = {np.cos(np.radians(d))**2:.3f})")
print(f"flake diameter: {diameter_um:.1f} um")
print(f"flake thickness: {thickness_um:.1f} um")
print(f"aspect ratio a: {a:.0f}")
print(f"flake volume fraction f: {f:.3f}")
print(f"coating thickness: {coating_um:.0f} um")
print(f"binder permeability: {binder_perm:.1f} cm3 mm/(m2 day atm)")
print(f"oxygen pressure difference: {oxygen_atm:.2f} atm")
print(f"tortuosity increment, aligned: {tau_aligned - 1:.4f}")
print(f"tortuosity increment, random: {tau_random - 1:.4f}")
print(f"tortuosity, aligned: {tau_aligned:.4f}")
print(f"tortuosity, random: {tau_random:.4f}")
print(f"relative permeability, aligned: {rel_aligned:.4f}")
print(f"relative permeability, random: {rel_random:.4f}")
print(f"permeability ratio random/aligned: {rel_random/rel_aligned:.4f}")
print(f"oxygen rate, unfilled: {rate_neat:.2f} cm3/(m2 day)")
print(f"oxygen rate, aligned: {rate_aligned:.2f} cm3/(m2 day)")
print(f"oxygen rate, random: {rate_random:.2f} cm3/(m2 day)")
print(f"oxygen flux, aligned: {rate_aligned*to_molar_flux:.3e} mol/(m2 s)")
print(f"oxygen flux, random: {rate_random*to_molar_flux:.3e} mol/(m2 s)")
print(f"unit-disc jump integral: {jump_integral:.4f}")
print(f"dilute-disc increment, aligned: {disc_aligned:.4f}")
print(f"dilute-disc increment, random: {disc_aligned*factor_random:.4f}")
print(f"domain tortuosity, uniform gradient: {tau_gradient_formula:.4f}")
print(f"mean cos^2 with coating faces: {cos2_faces:.4f}")
print(f"crowded planar ribbons per sample: {count}")
print(f"crowded planar increment, aligned: {mean_aligned:.2f}")
print(f"crowded planar increment, random (lattice, too high): {mean_random:.2f}")
print(f"crowded planar ratio random/aligned (lattice, too high): {mean_random/mean_aligned:.2f}")
print("every check passed")
```

Printed output:

```
orientation parameter S, isotropic: 0.0000
orientation factor, isotropic: 0.3333
mean cos^2 from random unit vectors: 0.3333
mean cos^2 with wrong uniform-angle weight: 0.5000
lattice increment / aligned, tilt 0 deg: 1.000 (cos^2 = 1.000)
lattice increment / aligned, tilt 30 deg: 0.766 (cos^2 = 0.750)
lattice increment / aligned, tilt 60 deg: 0.274 (cos^2 = 0.250)
lattice increment / aligned, tilt 90 deg: 0.000 (cos^2 = 0.000)
flake diameter: 10.0 um
flake thickness: 0.1 um
aspect ratio a: 100
flake volume fraction f: 0.020
coating thickness: 50 um
binder permeability: 5.0 cm3 mm/(m2 day atm)
oxygen pressure difference: 0.21 atm
tortuosity increment, aligned: 1.0000
tortuosity increment, random: 0.3333
tortuosity, aligned: 2.0000
tortuosity, random: 1.3333
relative permeability, aligned: 0.4900
relative permeability, random: 0.7350
permeability ratio random/aligned: 1.5000
oxygen rate, unfilled: 21.00 cm3/(m2 day)
oxygen rate, aligned: 10.29 cm3/(m2 day)
oxygen rate, random: 15.44 cm3/(m2 day)
oxygen flux, aligned: 5.314e-09 mol/(m2 s)
oxygen flux, random: 7.970e-09 mol/(m2 s)
unit-disc jump integral: 2.6667
dilute-disc increment, aligned: 0.8488
dilute-disc increment, random: 0.2829
domain tortuosity, uniform gradient: 1.2000
mean cos^2 with coating faces: 0.3489
crowded planar ribbons per sample: 50
crowded planar increment, aligned: 2.34
crowded planar increment, random (lattice, too high): 1.44
crowded planar ratio random/aligned (lattice, too high): 0.61
every check passed
```
